**Distance inputs, cusps and local-energy variance in hydrogen and helium**

The program tests the statement that a wave function smooth in Cartesian coordinates, and nonzero at a coalescence, cannot cancel the Coulomb divergence of the local energy E_L = (Hψ)/ψ. Here Z is the nuclear charge, b the rounding length of a smoothed cusp, K an upper bound of the kinetic local energy near the nucleus, and r1, r2, r12 are the interparticle distances in helium; Hartree atomic units are used. For the rounded hydrogen-like family it asserts the small-b laws for variance and energy error, the divergence of the third and fourth moments, and the curvature bound on the variance. For the tanh networks it asserts agreement of the Hamiltonian with Cartesian finite differences, stability of energies and variances when the same output weights are evaluated on a finer grid, and the expected behaviour of E_L close to coalescences. In hydrogen with 120 hidden units, adding r as an input lowers the variance from 0.257 to 8.5e-5 hartree². In helium, the variance is 6.4 hartree² with all distances rounded, 0.10 with only r12 rounded, and 2.3e-4 with all true distances. Hidden weights are random and fixed, and directions with relative singular values below 1e-6 are discarded, so these numbers describe small variational models and are not limits for fully trained networks. The two smallest variances, 8.5e-5 and 2.3e-4 hartree², are specific to these weights, this threshold and the quadrature used in the minimisation; with a threshold of 1e-4 they are several times larger.

## Numerical verification

```python
"""Result under test: a wave function smooth in Cartesian coordinates cannot
cancel the Coulomb divergence of the local energy E_L = (H psi)/psi.
Distance inputs allow the cancellation and lower the local-energy variance.
Hartree atomic units. Z: nuclear charge; b: cusp-rounding length;
K: upper bound of the kinetic local energy near the nucleus;
r1, r2: electron-nucleus distances; r12: electron-electron distance.
Networks have random fixed hidden weights and energy-optimised output weights.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh, svd

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def gauss_unit(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# ---------- smooth one-parameter family for a hydrogen-like atom ----------
rs, bs, Zs = sp.symbols("r b Z", positive=True)
trial = sp.exp(-Zs * sp.sqrt(rs**2 + bs**2))
kinetic_symbolic = sp.simplify(
    -(sp.diff(trial, rs, 2) + 2 * sp.diff(trial, rs) / rs) / (2 * trial))
kinetic_local = sp.lambdify((rs, bs, Zs), kinetic_symbolic, "numpy")


def radial_grid(b, Z, start=0.0):
    """Composite Gauss rule resolving both the rounded cusp and the tail."""
    if start == 0:
        edges = np.r_[0.0, np.geomspace(b / 8, 40 / Z, 26)]
    else:
        edges = np.geomspace(start, 40 / Z, 45)
    x, w = gauss_unit(24)
    width = np.diff(edges)
    r = (edges[:-1, None] + width[:, None] * x).ravel()
    return r, (width[:, None] * w).ravel()


def family_data(b, Z):
    r, w = radial_grid(b, Z)
    density = np.exp(-2 * Z * np.sqrt(r**2 + b**2))
    norm = np.sum(4 * np.pi * r**2 * w * density)
    weight = 4 * np.pi * r**2 * w * density / norm
    kinetic = kinetic_local(r, b, Z)
    shifted = kinetic - Z / r + Z**2 / 2
    error = np.sum(weight * shifted)
    variance = np.sum(weight * (shifted - error)**2)
    K = np.max(kinetic)
    Kp = K - (-Z**2 / 2 + error)
    edge_density = np.exp(-2 * Z * np.sqrt((Z / Kp)**2 + b**2)) / norm
    bound = 4 * np.pi * edge_density * Z**3 / (3 * Kp)
    return error, variance, K, bound, norm


var_coefficient = 4 * (1 - 15 * np.pi / 64)
energy_coefficient = 2 * (np.pi / 2 - 4 / 3)
for Z in (1.0, 2.0):
    b = 0.001 / Z
    error, variance, K, bound, norm = family_data(b, Z)
    assert abs(variance / (var_coefficient * Z**5 * b) - 1) < 0.02
    assert abs(error / (energy_coefficient * Z**5 * b**3) - 1) < 0.05
    assert abs(K / (1.5 * Z / b) - 1) < 1e-3

print("Rounded hydrogen: b in bohr; energy error, K in Eh; variances in Eh^2")
print("b | energy error | variance | small-b law | lower bound | K")
for b in (0.5, 0.3, 0.1, 0.03, 0.01, 0.001):
    error, variance, K, bound, norm = family_data(b, 1.0)
    assert 0 < bound < variance
    print(f"{b:.3f} | {error:.4e} | {variance:.5f} | "
          f"{var_coefficient*b:.5f} | {bound:.5f} | {K:.2f}")
print(f"Small-b variance coefficient (Eh^2/bohr): {var_coefficient:.5f}")
print(f"Small-b energy coefficient (Eh/bohr^3): {energy_coefficient:.5f}")

# Higher moments are cut off at a small inner radius to expose divergence.
b, Z = 0.1, 1.0
error, variance, K, bound, norm = family_data(b, Z)
mean = -Z**2 / 2 + error
origin_density = np.exp(-2 * Z * b) / norm


def cut_moment(power, cutoff):
    r, w = radial_grid(b, Z, cutoff)
    density = np.exp(-2 * Z * np.sqrt(r**2 + b**2)) / norm
    deviation = np.abs(kinetic_local(r, b, Z) - Z / r - mean)
    return np.sum(4 * np.pi * r**2 * w * density * deviation**power)


third_slope = (cut_moment(3, 1e-6) - cut_moment(3, 1e-5)) / np.log(10)
fourth_scaled = 1e-6 * cut_moment(4, 1e-6)
moment_law = 4 * np.pi * origin_density
assert abs(third_slope / moment_law - 1) < 0.01
assert abs(fourth_scaled / moment_law - 1) < 0.01
print(f"b=0.1: third moment per log cutoff (Eh^3): {third_slope:.5f}")
print(f"b=0.1: cutoff*fourth moment (bohr Eh^4): {fourth_scaled:.5f}")
print(f"b=0.1: predicted coefficient for both: {moment_law:.5f}")


# ---------- common variational and finite-difference tools ----------
def ground_coefficients(A, HA, weight):
    """Lowest state after discarding directions with small singular values.
    The result can depend on the threshold."""
    root = np.sqrt(weight)[:, None]
    U, s, Vt = svd(root * A, full_matrices=False)
    keep = s > 1e-6 * s[0]
    transform = Vt[keep].T / s[keep]
    matrix = U[:, keep].T @ ((root * HA) @ transform)
    values, vectors = eigh((matrix + matrix.T) / 2)
    return transform @ vectors[:, 0]


def energy_variance(A, HA, weight, coefficients):
    psi, hpsi = A @ coefficients, HA @ coefficients
    norm = np.sum(weight * psi**2)
    energy = np.sum(weight * psi * hpsi) / norm
    variance = np.sum(weight * (hpsi - energy * psi)**2) / norm
    return energy, variance


def cartesian_laplacian(function, x, step=5e-4):
    result = 0
    for k in range(x.shape[1]):
        shift = np.zeros(x.shape[1])
        shift[k] = step
        result = result + (function(x + shift) - 2 * function(x)
                           + function(x - shift)) / step**2
    return result


# ---------- hydrogen networks in three Cartesian coordinates ----------
def hydrogen_features(r, direction, W, distance_weight, bias):
    """Return hidden-unit functions and H acting on those functions."""
    projection = direction @ W.T
    r = r[:, None]
    slope = projection + distance_weight
    T = np.tanh(r * slope + bias)
    T1 = 1 - T**2
    T2 = -2 * T * T1
    p = np.sqrt(1 + r**2)
    g = -r / p
    grad2 = (np.sum(W**2, axis=1) + distance_weight**2
             + 2 * distance_weight * projection)
    lap = (T * (g**2 - 1 / p**3 - 2 / p) + 2 * g * T1 * slope
           + T2 * grad2 + 2 * distance_weight * T1 / r)
    envelope = np.exp(-p)
    return envelope * T, envelope * (-lap / 2 - T / r)


def hydrogen_grid(nr, npolar, nazimuth):
    t, wt = gauss_unit(nr)
    r, wr = 18 * t**2, 36 * t * wt
    z, wz = np.polynomial.legendre.leggauss(npolar)
    phi = 2 * np.pi * np.arange(nazimuth) / nazimuth
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    rho = np.sqrt(1 - zz**2)
    n = np.column_stack([(rho * np.cos(pp)).ravel(),
                         (rho * np.sin(pp)).ravel(), zz.ravel()])
    angular = np.repeat(wz * 2 * np.pi / nazimuth, nazimuth)
    return (np.repeat(r, len(n)), np.tile(n, (nr, 1)),
            np.outer(wr * r**2, angular).ravel())


rng = np.random.default_rng(17)
max_width = 120
W = rng.normal(0, 0.7, (max_width, 3))
distance_weight = rng.normal(0, 1.0, max_width)
bias = rng.uniform(-2, 2, max_width)
W[0], distance_weight[0], bias[0] = 0, 0, 1  # constant output contribution

test_x = np.array([[0.5, -0.3, 0.7], [-0.8, 0.6, 0.4]])


def hydrogen_at(x):
    radius = np.linalg.norm(x, axis=1)
    return hydrogen_features(radius, x / radius[:, None], W,
                             distance_weight, bias)


A, HA = hydrogen_at(test_x)
numerical = (-cartesian_laplacian(lambda x: hydrogen_at(x)[0], test_x) / 2
             - A / np.linalg.norm(test_x, axis=1)[:, None])
assert np.max(np.abs(HA - numerical)) < 2e-5

coarse = hydrogen_grid(36, 18, 32)
fine = hydrogen_grid(44, 22, 40)
hydrogen_results = {}
print("Hydrogen networks: energy in Eh, variance in Eh^2")
for name, v in (("xyz", np.zeros(max_width)), ("xyz+r", distance_weight)):
    A, HA = hydrogen_features(coarse[0], coarse[1], W, v, bias)
    Af, HAf = hydrogen_features(fine[0], fine[1], W, v, bias)
    for width in (30, 60, 120):
        c = ground_coefficients(A[:, :width], HA[:, :width], coarse[2])
        old = energy_variance(A[:, :width], HA[:, :width], coarse[2], c)
        new = energy_variance(Af[:, :width], HAf[:, :width], fine[2], c)
        assert abs(new[0] - old[0]) < 2e-5
        assert abs(new[1] / old[1] - 1) < 0.05
        assert new[0] > -0.5 - 1e-5
        hydrogen_results[name, width] = new
        print(f"{name}, {width} hidden units: E={new[0]:.6f}, "
              f"variance={new[1]:.4e}")
    probe_r = np.array([1e-5])
    probe_n = np.array([[0.0, 0.0, 1.0]])
    a, ha = hydrogen_features(probe_r, probe_n, W, v, bias)
    residual = (probe_r * (ha @ c) / (a @ c))[0]
    print(f"{name}, 120 units: r*E_L near nucleus (bohr Eh): {residual:.5f}")
    if name == "xyz":
        assert abs(residual + 1) < 1e-3
        psi, hpsi = Af @ c, HAf @ c
        inside = fine[0] < 1
        K = np.max(hpsi[inside] / psi[inside] + 1 / fine[0][inside])
        Kp = K - new[0]
        assert Kp > 1
        ball = fine[0] < 1 / Kp
        m2 = np.min(psi[ball]**2) / np.sum(fine[2] * psi**2)
        network_bound = 4 * np.pi * m2 / (3 * Kp)
        assert network_bound < new[1]
        print(f"xyz, 120 units: sampled K (Eh): {K:.4f}")
        print(f"xyz, 120 units: sampled variance bound (Eh^2): {network_bound:.5f}")
    else:
        assert abs(residual) < 0.3

smooth_variance = hydrogen_results["xyz", 120][1]
distance_variance = hydrogen_results["xyz+r", 120][1]
assert smooth_variance > 5 * distance_variance
print(f"Hydrogen variance ratio, 120 units: "
      f"{smooth_variance/distance_variance:.1f}")
target_error = 1e-3
for name in ("xyz", "xyz+r"):
    variance = hydrogen_results[name, 120][1]
    print(f"{name}: sigma={np.sqrt(variance):.5f} Eh "
          f"= {np.sqrt(variance)*HARTREE_EV:.4f} eV; "
          f"samples for {target_error:.3f} Eh: {variance/target_error**2:.0f}")


# ---------- helium singlet networks in the three interparticle distances ----
rounding, decay = 1.0, 2.0


def helium_features(R, W, bias, rounded):
    """Exchange-symmetric hidden units and their Hamiltonian images.
    Envelope and network receive the same true or rounded distances q."""
    p = np.sqrt(rounding**2 + R**2)
    q = np.where(rounded, p, R)
    dq = np.where(rounded, R / p, 1.0)
    ddq = np.where(rounded, rounding**2 / p**3, 0.0)
    r1, r2, r12 = R.T
    cosine = [((r1**2 + r12**2 - r2**2) / (2 * r1 * r12))[:, None],
              ((r2**2 + r12**2 - r1**2) / (2 * r2 * r12))[:, None]]
    potential = (-2 / r1 - 2 / r2 + 1 / r12)[:, None]
    envelope = np.exp(-decay * (q[:, 0] + q[:, 1]))[:, None]
    A, HA = 0, 0
    for weights in (W, W[:, [1, 0, 2]]):
        T = np.tanh(q @ weights.T + bias)
        T1 = 1 - T**2
        T2 = -2 * T * T1
        s = [dq[:, i, None] * weights[:, i] for i in range(3)]
        lap = 2 * (T2 * s[2]**2 + T1 * ddq[:, 2, None] * weights[:, 2])
        lap += 4 * T1 * s[2] / r12[:, None]
        for i in range(2):
            ri = R[:, i, None]
            g = -decay * dq[:, i, None]
            dg = -decay * ddq[:, i, None]
            lap += T * (g**2 + dg + 2 * g / ri)
            lap += 2 * g * T1 * (s[i] + cosine[i] * s[2])
            lap += T2 * s[i]**2 + T1 * ddq[:, i, None] * weights[:, i]
            lap += 2 * T1 * s[i] / ri + 2 * cosine[i] * T2 * s[i] * s[2]
        A = A + envelope * T
        HA = HA + envelope * (-lap / 2 + potential * T)
    return A, HA


def helium_grid(n):
    """Perimetric coordinates turn the triangle inequalities into u,v,w > 0.
    Exchange swaps u and v, so one half of the points is enough."""
    t, wt = gauss_unit(n)
    x, wx = 14 * t**2, 28 * t * wt
    i, j, k = [a.ravel() for a in np.indices((n, n, n))]
    half = i <= j
    i, j, k = i[half], j[half], k[half]
    u, v, w = x[i], x[j], x[k]
    R = np.column_stack([(v + w) / 2, (u + w) / 2, (u + v) / 2])
    weight = wx[i] * wx[j] * wx[k] * np.where(i == j, 1.0, 2.0)
    return R, 2 * np.pi**2 * np.prod(R, axis=1) * weight


# Bounded slopes keep every hidden unit resolvable by the quadrature.
helium_width = 80
Wh = rng.uniform(-0.9, 0.9, (helium_width, 3))
bh = rng.uniform(-2, 2, helium_width)
Wh[0], bh[0] = 0, 1


def distances(x):
    return np.column_stack([np.linalg.norm(x[:, :3], axis=1),
                            np.linalg.norm(x[:, 3:], axis=1),
                            np.linalg.norm(x[:, :3] - x[:, 3:], axis=1)])


cases = (("all rounded", np.array([True, True, True])),
         ("true r1,r2; rounded r12", np.array([False, False, True])),
         ("rounded r1,r2; true r12", np.array([True, True, False])),
         ("all true distances", np.array([False, False, False])))
x6 = np.array([[0.4, -0.2, 0.6, -0.5, 0.7, 0.1]])
for name, flags in cases:
    R6 = distances(x6)
    a, ha = helium_features(R6, Wh, bh, flags)
    lap = cartesian_laplacian(
        lambda x: helium_features(distances(x), Wh, bh, flags)[0], x6)
    V = -2 / R6[0, 0] - 2 / R6[0, 1] + 1 / R6[0, 2]
    assert np.max(np.abs(ha + lap / 2 - V * a)) < 2e-5

Rc, wc = helium_grid(36)
Rf, wf = helium_grid(42)
helium_results = {}
print(f"Helium: {helium_width} hidden units, rounding {rounding:.2f} bohr, "
      f"envelope decay {decay:.2f} 1/bohr")
print("inputs | E (Eh) | variance (Eh^2) | r1*E_L | r12*E_L (bohr Eh) "
      "| grid change of E (Eh)")
for name, flags in cases:
    A, HA = helium_features(Rc, Wh, bh, flags)
    c = ground_coefficients(A, HA, wc)
    old = energy_variance(A, HA, wc, c)
    A, HA = helium_features(Rf, Wh, bh, flags)
    new = energy_variance(A, HA, wf, c)
    probes = np.array([[1e-5, 0.8, 0.8], [0.7, 0.7, 1e-5]])
    a, ha = helium_features(probes, Wh, bh, flags)
    local = (ha @ c) / (a @ c)
    nuclear, pair = 1e-5 * local
    helium_results[name] = new
    print(f"{name} | {new[0]:.6f} | {new[1]:.4e} | "
          f"{nuclear:.4f} | {pair:.4f} | {new[0]-old[0]:.1e}")
    assert abs(new[0] - old[0]) < 5e-5
    assert abs(new[1] / old[1] - 1) < 0.05
    if flags[0]:
        assert abs(nuclear + 2) < 2e-3
    if flags[2]:
        assert abs(pair - 1) < 2e-3
    if not flags.any():
        assert abs(nuclear) < 0.5 and abs(pair) < 0.5

best = helium_results["all true distances"]
for name, flags in cases[:3]:
    print(f"Helium variance ratio, {name} / all true: "
          f"{helium_results[name][1]/best[1]:.1f}")
    assert helium_results[name][1] > 3 * best[1]
assert best[0] < helium_results["all rounded"][0]
for name in ("all rounded", "all true distances"):
    sigma = np.sqrt(helium_results[name][1])
    print(f"Helium sigma, {name}: {sigma:.5f} Eh = {sigma*HARTREE_EV:.4f} eV")

print("OK")
```

Printed output:

```
Rounded hydrogen: b in bohr; energy error, K in Eh; variances in Eh^2
b | energy error | variance | small-b law | lower bound | K
0.500 | 1.0161e-02 | 0.19116 | 0.52738 | 0.14852 | 3.00
0.300 | 3.6709e-03 | 0.16244 | 0.31643 | 0.13048 | 5.00
0.100 | 2.6973e-04 | 0.08239 | 0.10548 | 0.06847 | 15.00
0.030 | 1.0231e-05 | 0.02929 | 0.03164 | 0.02459 | 50.00
0.010 | 4.3208e-07 | 0.01028 | 0.01055 | 0.00865 | 150.00
0.001 | 4.6834e-10 | 0.00105 | 0.00105 | 0.00089 | 1500.00
Small-b variance coefficient (Eh^2/bohr): 1.05476
Small-b energy coefficient (Eh/bohr^3): 0.47493
b=0.1: third moment per log cutoff (Eh^3): 3.30657
b=0.1: cutoff*fourth moment (bohr Eh^4): 3.30508
b=0.1: predicted coefficient for both: 3.30717
Hydrogen networks: energy in Eh, variance in Eh^2
xyz, 30 hidden units: E=-0.480557, variance=2.4993e-01
xyz, 60 hidden units: E=-0.486174, variance=2.5931e-01
xyz, 120 hidden units: E=-0.489626, variance=2.5716e-01
xyz, 120 units: r*E_L near nucleus (bohr Eh): -0.99997
xyz, 120 units: sampled K (Eh): 2.5989
xyz, 120 units: sampled variance bound (Eh^2): 0.20152
xyz+r, 30 hidden units: E=-0.499548, variance=2.9185e-03
xyz+r, 60 hidden units: E=-0.499966, variance=3.5894e-04
xyz+r, 120 hidden units: E=-0.499996, variance=8.5192e-05
xyz+r, 120 units: r*E_L near nucleus (bohr Eh): -0.02189
Hydrogen variance ratio, 120 units: 3018.6
xyz: sigma=0.50711 Eh = 13.7992 eV; samples for 0.001 Eh: 257162
xyz+r: sigma=0.00923 Eh = 0.2512 eV; samples for 0.001 Eh: 85
Helium: 80 hidden units, rounding 1.00 bohr, envelope decay 2.00 1/bohr
inputs | E (Eh) | variance (Eh^2) | r1*E_L | r12*E_L (bohr Eh) | grid change of E (Eh)
all rounded | -2.823067 | 6.4171e+00 | -1.9999 | 0.9999 | -5.5e-09
true r1,r2; rounded r12 | -2.903294 | 1.0145e-01 | 0.0288 | 0.9999 | -2.2e-10
rounded r1,r2; true r12 | -2.816411 | 6.3443e+00 | -1.9999 | 0.4340 | 1.3e-09
all true distances | -2.903712 | 2.2599e-04 | 0.0021 | -0.0171 | 1.5e-09
Helium variance ratio, all rounded / all true: 28395.6
Helium variance ratio, true r1,r2; rounded r12 / all true: 448.9
Helium variance ratio, rounded r1,r2; true r12 / all true: 28073.5
Helium sigma, all rounded: 2.53321 Eh = 68.9321 eV
Helium sigma, all true distances: 0.01503 Eh = 0.4091 eV
OK
```
